**Area scaling and overdrive dependence of MOSFET flicker noise**

Independent carrier-number and mobility fluctuations both give normalized noise S_I/I² proportional to 1/(WL), where W and L are the gate width and length. At small drain voltage and overdrive V, the simplest number model varies as V⁻² and the constant-Hooge-parameter mobility model as V⁻¹. The program asserts the one-trap spectrum, the sum over oxide traps, and the area law obtained from Kirchhoff networks. It also asserts that charge-sheet electrostatics gives exponents near −2 and −1, within stated tolerances, and that correlated trap scattering gives the derived local exponent. Simulated trap populations test the mean noise and its device-to-device scatter. With the Hooge parameter chosen to match the two models at 0.5 V for one area, they agree there for all five geometries, but between 0.25 and 1 V their noise falls by factors of 16 and 4. With correlated scattering, and with inversion charge taken as proportional to overdrive, the mean exponent of trap noise from 0.25 to 1 V is −1.08, so one fitted power near −1 does not identify mobility fluctuations.

## Verification by program

```python
"""
Result under test: normalized MOSFET flicker noise S_I/I^2 scales as 1/(W L)
for independent carrier-number fluctuations AND for mobility fluctuations.
At small drain voltage the simplest models differ in overdrive V:
  number:   S_I/I^2 = S_Vfb / V^2
            S_Vfb = q^2 kT lam Nt F / (area Cox^2 f)
  mobility: S_I/I^2 = alpha q / (area Cox V f)
q: elementary charge; kT: thermal energy; lam: tunnelling attenuation length;
Nt: oxide traps per volume and energy; Cox: oxide capacitance per area;
F: factor for trap depth; alpha: Hooge parameter; f: frequency.
Spectra are one-sided. SI units inside, except trap energies in eV.
Device parameters are round, rough typical values for Si with SiO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq

q = sc.e
T = 300.0
kT = sc.k * T / q                 # eV; the same number is kT/q in volts
tox, lam, tau0 = 10e-9, 0.1e-9, 1e-10
Nt = 1e23                         # m^-3 eV^-1
mobility = 0.04                   # m^2/(V s)
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
Cox = eps_ox / tox
freq = 10.0
V_lo, V_mid, V_hi = 0.25, 0.5, 1.0
V_drain = 0.02
um2 = 1e-12
area0 = 10 * um2


def trap_depth(f):
    return lam * np.log(1 / (2 * np.pi * f * tau0))


def depth_factor(f):
    return (1 - trap_depth(f) / tox)**2 + (np.pi * lam / (2 * tox))**2


def flatband_noise(area, f):
    return q**2 * kT * lam * Nt * depth_factor(f) / (area * Cox**2 * f)


def number_noise(area, V, f):
    return flatband_noise(area, f) / V**2


def mobility_noise(area, V, f, alpha):
    return alpha * q / (area * Cox * V * f)


def log_slope(func, low, high):
    return np.log(func(high) / func(low)) / np.log(high / low)


# One trap: propagate the two-state master equation, then transform in time.
p, tau, f_test = 0.3, 2e-3, 100.0
rates = np.array([[-p, 1 - p], [p, -(1 - p)]]) / tau
times = np.linspace(0, 30 * tau, 6001)
step = expm(rates * (times[1] - times[0]))
state = np.array([0.0, 1.0])
covariance = []
for _ in times:
    covariance.append(p * (state[1] - p))
    state = step @ state
telegraph = 4 * simpson(np.array(covariance)
                        * np.cos(2 * np.pi * f_test * times), x=times)
lorentzian = 4 * p * (1 - p) * tau / (1 + (2 * np.pi * f_test * tau)**2)
assert abs(telegraph / lorentzian - 1) < 1e-5


# Many traps: explicit integrals over energy and oxide depth.
def trap_density_noise(f):
    """Depth-weighted trapped-number noise per gate area, m^-2 Hz^-1."""
    energy = quad(lambda x: 1 / (2 * np.cosh(x / 2))**2, -40, 40,
                  points=[0], epsabs=1e-12)[0] * kT

    def depth_integrand(u):
        relaxation = tau0 * np.exp(u)
        weight = (1 - u * lam / tox)**2
        return (weight * 4 * relaxation
                / (1 + (2 * np.pi * f * relaxation)**2))

    depth = quad(depth_integrand, 0, tox / lam,
                 points=[trap_depth(f) / lam], limit=400,
                 epsabs=1e-13)[0] * lam
    return Nt * energy * depth


for f in (1.0, 10.0, 1000.0):
    direct = q**2 * trap_density_noise(f) / (area0 * Cox**2)
    assert abs(direct / flatband_noise(area0, f) - 1) < 1e-5


# Area law: solve Kirchhoff's equations with each 1 um^2 cell perturbed.
def conductance(sigma):
    width, length = sigma.shape
    matrix = np.zeros((sigma.size, sigma.size))
    source = np.zeros(sigma.size)
    for r in range(width):
        for c in range(length):
            i = r * length + c
            for r2, c2 in ((r + 1, c), (r, c + 1)):
                if r2 < width and c2 < length:
                    j = r2 * length + c2
                    g = (2 * sigma[r, c] * sigma[r2, c2]
                         / (sigma[r, c] + sigma[r2, c2]))
                    matrix[i, i] += g
                    matrix[j, j] += g
                    matrix[i, j] -= g
                    matrix[j, i] -= g
            if c == 0:
                matrix[i, i] += 2 * sigma[r, c]
                source[i] += 2 * sigma[r, c]
            if c == length - 1:
                matrix[i, i] += 2 * sigma[r, c]
    potential = np.linalg.solve(matrix, source).reshape(width, length)
    return np.sum(2 * sigma[:, 0] * (1 - potential[:, 0]))


def sensitivities(width, length, change=1e-3):
    result = []
    for i in range(width * length):
        logs = []
        for sign in (1, -1):
            sigma = np.ones((width, length))
            sigma.flat[i] += sign * change
            logs.append(np.log(conductance(sigma)))
        result.append((logs[0] - logs[1]) / (2 * change))
    return np.array(result)


alpha = q * kT * lam * Nt * depth_factor(freq) / (Cox * V_mid)
geometries = [(10, 1), (10, 2), (5, 4), (10, 4), (10, 8)]
cell = um2
trap_source = trap_density_noise(freq)
areas, number_net, mobility_net, common_net = [], [], [], []
correlation_um = 20.0
for width, length in geometries:
    s = sensitivities(width, length)
    area = width * length * um2
    local_number = (q / (cell * Cox * V_mid))**2 * cell * trap_source
    local_mobility = alpha / (freq * Cox * V_mid * cell / q)
    areas.append(area)
    number_net.append(np.sum(s**2) * local_number)
    mobility_net.append(np.sum(s**2) * local_mobility)
    xy = np.array([(r, c) for r in range(width) for c in range(length)])
    distance = np.linalg.norm(xy[:, None] - xy[None, :], axis=2)
    common_net.append(s @ np.exp(-distance / correlation_um) @ s)
    assert abs(number_net[-1] / number_noise(area, V_mid, freq) - 1) < 1e-4
    assert abs(mobility_net[-1]
               / mobility_noise(area, V_mid, freq, alpha) - 1) < 1e-4
area_slopes = [np.polyfit(np.log(areas), np.log(y), 1)[0]
               for y in (number_net, mobility_net, common_net)]
assert abs(area_slopes[0] + 1) < 1e-4
assert abs(area_slopes[1] + 1) < 1e-4
assert area_slopes[2] > -0.3      # long correlations destroy the area law

# Overdrive law: charge-sheet electrostatics without assuming Q = Cox V.
acceptors, intrinsic = 1e23, 1e16  # m^-3
bulk = kT * np.log(acceptors / intrinsic)
body = np.sqrt(2 * q * eps_si * acceptors) / Cox


def inversion_voltage(gate):
    """Inversion charge divided by Cox; gate is relative to flat band."""
    def total(psi):
        return body * np.sqrt(psi + kT * np.exp((psi - 2 * bulk) / kT))
    psi = brentq(lambda x: x + total(x) - gate, 0.3, 2.0, xtol=1e-13)
    return total(psi) - body * np.sqrt(psi)


def gate_sensitivity(gate, h=1e-4):
    return np.log(inversion_voltage(gate + h)
                  / inversion_voltage(gate - h)) / (2 * h)


def electrostatic_slopes(reference):
    gate_ref = brentq(lambda g: 1 / gate_sensitivity(g) - reference,
                      1.31, reference + 3)
    threshold = gate_ref - reference
    low, high = reference / 2, 2 * reference
    number = log_slope(lambda v: gate_sensitivity(threshold + v)**2,
                       low, high)
    mobile = log_slope(lambda v: 1 / inversion_voltage(threshold + v),
                       low, high)
    return number, mobile


thermal_slopes = electrostatic_slopes(V_mid)
limit_slopes = electrostatic_slopes(10 * V_mid)  # mathematical limit only
# Thermal spread of the inversion charge sets these finite-bias tolerances.
assert abs(thermal_slopes[0] + 2) < 0.25
assert abs(thermal_slopes[1] + 1) < 0.05
assert abs(limit_slopes[0] + 2) < 0.05
assert abs(limit_slopes[1] + 1) < 0.02
assert abs(limit_slopes[0] + 2) < abs(thermal_slopes[0] + 2)

# Trapped charge that also scatters carriers: differentiate the current.
# Inversion charge is taken as Cox V; its thermal spread shifts the local
# exponents, most strongly at low overdrive.
scattering = 1e4                  # V s/C, rough value for electrons
weight = 1 - trap_depth(freq) / tox
corr = scattering * mobility * Cox / weight


def correlated_power(V):
    def log_current(density):
        mu = 1 / (1 / mobility + scattering * q * density)
        return np.log(mu * (Cox * V - weight * q * density))
    h = 1e12
    return ((log_current(h) - log_current(-h)) / (2 * h))**2


for V in (V_lo, V_mid, V_hi):
    local = log_slope(correlated_power, V * 0.999, V * 1.001)
    assert abs(local + 2 / (1 + corr * V)) < 1e-4
corr_sweep = log_slope(correlated_power, V_lo, V_hi)

# Individual traps: random populations test mean noise and device scatter.
# Current steps depend only on trap depth here; a wider spread of steps, as
# in real small devices, increases the scatter.
rng = np.random.default_rng(271)


def simulated_devices(area, devices):
    half_energy, half_depth = 12.0, 10.0
    mean = Nt * area * 2 * half_energy * kT * 2 * half_depth * lam
    counts = rng.poisson(mean, devices)
    total = counts.sum()
    x = rng.uniform(-half_energy, half_energy, total)
    z = trap_depth(freq) + lam * rng.uniform(-half_depth, half_depth, total)
    occupancy = 1 / (1 + np.exp(x))
    relaxation = tau0 * np.exp(z / lam)
    amplitude = q * (1 - z / tox) / (Cox * area)
    power = (amplitude**2 * 4 * occupancy * (1 - occupancy) * relaxation
             / (1 + (2 * np.pi * freq * relaxation)**2))
    owner = np.repeat(np.arange(devices), counts)
    return np.bincount(owner, weights=power, minlength=devices)


scatter = []
small_area = 0.1 * um2
for area, devices in ((area0, 3000), (small_area, 60000)):
    sample = simulated_devices(area, devices)
    predicted = 1 / np.sqrt(3 * np.pi**2 * Nt * area * kT * lam)
    measured = sample.std() / sample.mean()
    # Tolerances cover sampling error of the finite device populations.
    assert abs(sample.mean() / flatband_noise(area, freq) - 1) < 0.025
    assert abs(measured / predicted - 1) < 0.07
    scatter.append((predicted, measured))

# Sizes of neglected effects.
R_access, theta = 50.0, 0.2       # ohm, 1/V; rough values
aspect = 0.1                      # L/W of the reference device


def full_current(V, factor=1.0):
    channel = aspect * (1 + theta * V) / (factor * mobility * Cox * V)
    return V_drain / (R_access + channel)


def full_number(V, h=1e-5):
    return (np.log(full_current(V + h) / full_current(V - h)) / (2 * h))**2


def full_mobility(V, h=1e-5):
    response = np.log(full_current(V, 1 + h)
                      / full_current(V, 1 - h)) / (2 * h)
    return response**2 / V


access_slopes = [log_slope(g, V_lo, V_hi)
                 for g in (full_number, full_mobility)]
q_source, q_drain = V_lo + V_drain / 2, V_lo - V_drain / 2
drain_factor = (V_lo**2 * np.log(q_source**2 / q_drain**2)
                / (q_source**2 - q_drain**2))
centroid = 1.2e-9                 # rough inversion-layer centroid
cap_loss = 1 - 1 / (1 + centroid * eps_ox / eps_si / tox)
sheet_density = Cox * V_hi / q
states = 2 * 0.19 * sc.m_e * sc.k * T / (np.pi * sc.hbar**2)
filling = sheet_density / states
degeneracy = filling / (1 - np.exp(-filling))
depletion = np.sqrt(2 * q * eps_si * acceptors * 2 * bulk)
field = (Cox * V_hi + depletion) / eps_ox
freq_slope = log_slope(lambda f: number_noise(area0, V_mid, f), 9.0, 11.0)

print(f"Temperature {T:.0f} K; thermal energy {kT:.5f} eV")
print(f"Oxide thickness {tox*1e9:.1f} nm; tunnelling length {lam*1e9:.2f} nm")
print(f"Trap density {Nt/1e6:.1e} cm^-3 eV^-1; tau0 {tau0:.1e} s")
print(f"Mobility {mobility*1e4:.0f} cm2/Vs; drain voltage {V_drain:.3f} V")
print(f"Oxide capacitance {Cox*100:.4f} uF/cm2; frequency {freq:.0f} Hz")
print(f"Active trap depth {trap_depth(freq)*1e9:.3f} nm")
print(f"Depth factor F {depth_factor(freq):.4f} (dimensionless)")
print(f"Flat-band noise, 10 um2: {flatband_noise(area0,freq):.3e} V2/Hz")
print(f"Matched Hooge alpha at {V_mid:.2f} V: {alpha:.3e}")
print(f"Carriers in 10 um2 at {V_mid:.2f} V: {area0*Cox*V_mid/q:.3e}")
print(f"One-trap current step, 10 um2, {V_mid:.2f} V: "
      f"{q*weight/(area0*Cox*V_mid):.3e} (relative)")
print("Network results at 0.5 V: W x L in um, noises in 1/Hz")
for (w, l), area, sn, sm in zip(geometries, areas, number_net, mobility_net):
    apparent = freq * sn * area * Cox * V_mid / q
    print(f"{w} x {l}: number {sn:.3e}, mobility {sm:.3e}, "
          f"apparent alpha {apparent:.3e}")
print(f"Area exponents: number {area_slopes[0]:.4f}, "
      f"mobility {area_slopes[1]:.4f}")
print(f"Correlation length {correlation_um:.0f} um: "
      f"area exponent {area_slopes[2]:.3f}")
print("Overdrive sweep for 10 um2; noises in 1/Hz")
for V in (V_lo, V_mid, V_hi):
    sn = number_noise(area0, V, freq)
    sm = mobility_noise(area0, V, freq, alpha)
    apparent = freq * sn * area0 * Cox * V / q
    print(f"{V:.2f} V: number {sn:.3e}, mobility {sm:.3e}, "
          f"apparent alpha {apparent:.3e}")
ratio_n = number_noise(area0, V_lo, freq) / number_noise(area0, V_hi, freq)
ratio_m = (mobility_noise(area0, V_lo, freq, alpha)
           / mobility_noise(area0, V_hi, freq, alpha))
print(f"Noise ratio 0.25 V/1 V: number {ratio_n:.2f}, mobility {ratio_m:.2f}")
print(f"Charge-sheet exponents, 0.25-1 V: number {thermal_slopes[0]:.3f}, "
      f"mobility {thermal_slopes[1]:.3f}")
print(f"Formal limit, 2.5-10 V: number {limit_slopes[0]:.3f}, "
      f"mobility {limit_slopes[1]:.3f}")
print(f"Trap scattering coefficient {scattering:.1e} V s/C; a {corr:.3f} 1/V")
print(f"Correlated exponent -1 at {1/corr:.3f} V; sweep mean {corr_sweep:.3f}")
print(f"Correlated local exponents at 0.25, 0.5, 1 V: "
      + ", ".join(f"{-2/(1+corr*V):.3f}" for V in (V_lo, V_mid, V_hi)))
for area, (expected, measured) in zip((area0, small_area), scatter):
    print(f"Device scatter, {area/um2:.1f} um2: formula {100*expected:.1f} %, "
          f"simulation {100*measured:.1f} %")
print(f"M = area Nt kT lam: 10 um2 {Nt*area0*kT*lam:.3f}, "
      f"0.1 um2 {Nt*small_area*kT*lam:.4f}")
print(f"Access resistance {R_access:.0f} ohm; theta {theta:.2f} 1/V")
print(f"Exponents with both: number {access_slopes[0]:.3f}, "
      f"mobility {access_slopes[1]:.3f}")
print(f"Finite-drain correction at 0.25 V: {100*(drain_factor-1):.3f} %")
print(f"Inversion centroid {centroid*1e9:.1f} nm: "
      f"capacitance loss {100*cap_loss:.2f} %")
print(f"Degeneracy factor at 1 V, lowest subband only: {degeneracy:.3f}")
print(f"Acceptor density {acceptors/1e6:.1e} cm^-3; "
      f"oxide field at 1 V {field/1e8:.3f} MV/cm")
print(f"Tunnelling exponent across oxide, tox/lam: {tox/lam:.1f}")
T_hot = 400.0
print(f"Flat-band noise ratio {T_hot:.0f} K/{T:.0f} K, fixed tau0: "
      f"{T_hot/T:.3f}")
print(f"Number-noise frequency exponent near 10 Hz: {freq_slope:.4f}")
print("checks complete")
```

Printed output:

```
Temperature 300 K; thermal energy 0.02585 eV
Oxide thickness 10.0 nm; tunnelling length 0.10 nm
Trap density 1.0e+17 cm^-3 eV^-1; tau0 1.0e-10 s
Mobility 400 cm2/Vs; drain voltage 0.020 V
Oxide capacitance 0.3453 uF/cm2; frequency 10 Hz
Active trap depth 1.889 nm
Depth factor F 0.6582 (dimensionless)
Flat-band noise, 10 um2: 3.663e-12 V2/Hz
Matched Hooge alpha at 0.50 V: 1.579e-05
Carriers in 10 um2 at 0.50 V: 1.078e+05
One-trap current step, 10 um2, 0.50 V: 7.527e-06 (relative)
Network results at 0.5 V: W x L in um, noises in 1/Hz
10 x 1: number 1.465e-11, mobility 1.465e-11, apparent alpha 1.579e-05
10 x 2: number 7.326e-12, mobility 7.326e-12, apparent alpha 1.579e-05
5 x 4: number 7.326e-12, mobility 7.326e-12, apparent alpha 1.579e-05
10 x 4: number 3.663e-12, mobility 3.663e-12, apparent alpha 1.579e-05
10 x 8: number 1.832e-12, mobility 1.832e-12, apparent alpha 1.579e-05
Area exponents: number -1.0000, mobility -1.0000
Correlation length 20 um: area exponent -0.039
Overdrive sweep for 10 um2; noises in 1/Hz
0.25 V: number 5.861e-11, mobility 2.930e-11, apparent alpha 3.158e-05
0.50 V: number 1.465e-11, mobility 1.465e-11, apparent alpha 1.579e-05
1.00 V: number 3.663e-12, mobility 7.326e-12, apparent alpha 7.895e-06
Noise ratio 0.25 V/1 V: number 16.00, mobility 4.00
Charge-sheet exponents, 0.25-1 V: number -1.829, mobility -0.990
Formal limit, 2.5-10 V: number -1.974, mobility -0.998
Trap scattering coefficient 1.0e+04 V s/C; a 1.703 1/V
Correlated exponent -1 at 0.587 V; sweep mean -1.077
Correlated local exponents at 0.25, 0.5, 1 V: -1.403, -1.080, -0.740
Device scatter, 10.0 um2: formula 11.4 %, simulation 11.5 %
Device scatter, 0.1 um2: formula 114.3 %, simulation 114.0 %
M = area Nt kT lam: 10 um2 2.585, 0.1 um2 0.0259
Access resistance 50 ohm; theta 0.20 1/V
Exponents with both: number -2.250, mobility -1.057
Finite-drain correction at 0.25 V: 0.053 %
Inversion centroid 1.2 nm: capacitance loss 3.85 %
Degeneracy factor at 1 V, lowest subband only: 1.285
Acceptor density 1.0e+17 cm^-3; oxide field at 1 V 1.482 MV/cm
Tunnelling exponent across oxide, tox/lam: 100.0
Flat-band noise ratio 400 K/300 K, fixed tau0: 1.333
Number-noise frequency exponent near 10 Hz: -0.9754
checks complete
```
